# Why a Weakly Bound Inhibitor Can Overshoot Its Equilibrium Coverage: verification in Python

```python
# Result under test: on an initially empty surface with competitive Langmuir
# adsorption, inhibitor A overshoots its final coverage if and only if it
# desorbs faster than precursor B (alpha > beta), whatever the arrival rates.
#   dA/dt = a*v - alpha*A,  dB/dt = b*v - beta*B,  v = 1 - A - B
# a, b: arrival rates per empty site (1/s); alpha, beta: desorption rates (1/s)
# A, B: site coverages; v: vacant fraction; KA = a/alpha, KB = b/beta.
# lam1 < lam2: relaxation rates. Energies in eV, pressures in Torr.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


def rate_matrix(a, b, alpha, beta):
    return np.array([[a + alpha, a], [b, b + beta]])


def coverage(t, rates, start=(0.0, 0.0)):
    """Coverages from the matrix exponential of the rate equations."""
    matrix = rate_matrix(*rates)
    final = np.linalg.solve(matrix, np.array(rates[:2]))
    return final + expm(-matrix * t) @ (np.array(start) - final)


def peak_and_final(rates):
    """Largest sampled inhibitor coverage and its stationary value."""
    times = np.geomspace(1e-3, 100.0, 600)
    highest = max(coverage(t, rates)[0] for t in times)
    final = np.linalg.solve(rate_matrix(*rates), np.array(rates[:2]))[0]
    return highest, final


def relaxation_rates(a, b, alpha, beta):
    total = a + b + alpha + beta
    product = a * beta + b * alpha + alpha * beta
    fast = (total + np.sqrt((a + alpha - b - beta)**2 + 4 * a * b)) / 2
    return product / fast, fast


# Symbolic test of the signs that place the relaxation rates
sa, sb, sal, sbe, lam = sp.symbols("a b alpha beta lam", positive=True)
poly = (sp.Matrix([[sa + sal, sa], [sb, sb + sbe]]) - lam * sp.eye(2)).det()
assert sp.expand(poly.subs(lam, sbe) - sb * (sal - sbe)) == 0
assert sp.expand(poly.subs(lam, sal) - sa * (sbe - sal)) == 0

# Criterion against direct propagation for random rates
rng = np.random.default_rng(7)
tested = slow_arrival_overshoot = fast_arrival_no_overshoot = 0
while tested < 400:
    ra, rb = np.exp(rng.uniform(np.log(0.3), np.log(3.0), 2))
    ral, rbe = np.exp(rng.uniform(np.log(0.1), np.log(3.0), 2))
    if abs(np.log(ral / rbe)) < 0.2:
        continue
    matrix = rate_matrix(ra, rb, ral, rbe)
    deviation = -np.linalg.solve(matrix, np.array([ra, rb]))
    step = expm(-0.05 * matrix)
    largest = deviation[0]
    for _ in range(400):
        deviation = step @ deviation
        largest = max(largest, deviation[0])
    overshoots = bool(largest > 1e-12)
    assert overshoots == bool(ral > rbe)
    slow_arrival_overshoot += int(overshoots and ra < rb)
    fast_arrival_no_overshoot += int((not overshoots) and ra > rb)
    tested += 1
assert slow_arrival_overshoot > 0 and fast_arrival_no_overshoot > 0

# Example: illustrative values for co-dosing on a hydroxylated oxide
temperature = 450.0
pressure_A = pressure_B = 0.1
mass_A, mass_B = 72.0, 200.0
site_density = 4.0                 # per nm^2
sticking_prefactor = 2e-4
attempt_rate = 1e13                # per second
binding_A, binding_B = 1.10, 1.20  # eV
adsorption_barrier_B = 0.10        # eV; A has none
kT = const.k * temperature / const.e


def arrival(pressure, mass, barrier):
    flux = pressure * const.torr / np.sqrt(
        2 * np.pi * mass * const.atomic_mass * const.k * temperature)
    sticking = sticking_prefactor * np.exp(-barrier / kT)
    return sticking * flux / (site_density * 1e18), sticking


a, sticking_A = arrival(pressure_A, mass_A, 0.0)
b, sticking_B = arrival(pressure_B, mass_B, adsorption_barrier_B)
desorption_barrier_B = binding_B + adsorption_barrier_B
alpha = attempt_rate * np.exp(-binding_A / kT)
beta = attempt_rate * np.exp(-desorption_barrier_B / kT)
rates = (a, b, alpha, beta)
KA, KB = a / alpha, b / beta
lam1, lam2 = relaxation_rates(*rates)
assert np.allclose(np.sort(np.linalg.eigvals(rate_matrix(*rates)).real),
                   [lam1, lam2], rtol=1e-9)
assert beta < lam1 < alpha < lam2
final_A, final_B = KA / (1 + KA + KB), KB / (1 + KA + KB)
final_v = 1 / (1 + KA + KB)
assert np.allclose(coverage(300.0, rates), [final_A, final_B], atol=1e-10)


def modal_coverage(t):
    e1, e2, gap = np.exp(-lam1 * t), np.exp(-lam2 * t), lam2 - lam1
    A = final_A + a * ((lam1-beta)*e1/lam1 - (lam2-beta)*e2/lam2) / gap
    B = final_B + b * ((lam1-alpha)*e1/lam1 - (lam2-alpha)*e2/lam2) / gap
    return np.array([A, B])


weight1 = (alpha - lam1) * (lam1 - beta) / (lam1 * (lam2 - lam1))
weight2 = (lam2 - alpha) * (lam2 - beta) / (lam2 * (lam2 - lam1))
assert weight1 > 0 and weight2 > 0


def vacancy(t):
    return final_v + weight1*np.exp(-lam1*t) + weight2*np.exp(-lam2*t)


for t in (0.03, 0.3, 3.0, 15.0):
    direct = coverage(t, rates)
    assert np.allclose(direct, modal_coverage(t), atol=1e-10)
    assert abs(1 - direct.sum() - vacancy(t)) < 1e-10
    for index, on, off in ((0, a, alpha), (1, b, beta)):
        memory = quad(lambda s: on*np.exp(-off*(t-s))*vacancy(s), 0, t,
                      epsabs=1e-11, limit=200)[0]
        assert abs(memory - direct[index]) < 1e-8


def net_uptake_A(t):
    A, B = coverage(t, rates)
    return a * (1 - A - B) - alpha * A


peak_time = np.log((lam2 - beta) / (lam1 - beta)) / (lam2 - lam1)
assert abs(brentq(net_uptake_A, 1e-5, 5.0) - peak_time) < 1e-8
peak_A, peak_B = coverage(peak_time, rates)
assert abs(peak_A - KA * (1 - peak_B) / (1 + KA)) < 1e-10
assert final_A < peak_A < KA / (1 + KA)

# Monotone precursor uptake and decreasing free energy
times = np.geomspace(1e-4, 20.0, 500)
track = np.array([coverage(t, rates) for t in times])
assert np.all(np.diff(track[:, 1]) > 0)
full = np.column_stack([track, 1 - track.sum(axis=1)])
equilibrium = np.array([final_A, final_B, final_v])
free_energy = np.sum(full * np.log(full / equilibrium), axis=1)
assert np.all(np.diff(free_energy) < 1e-13)

# Slow-precursor limit at unchanged equilibrium
ceiling_ratio = 1 + KB / (1 + KA)
slow_rates = (a, b * 1e-4, alpha, beta * 1e-4)
slow_peak, slow_final = peak_and_final(slow_rates)
assert abs(slow_peak / slow_final / ceiling_ratio - 1) < 1e-3
slow_eigenvalue = relaxation_rates(*slow_rates)[0]
assert abs(slow_eigenvalue / (1e-4*(beta + b/(1+KA))) - 1) < 1e-3
lam1_estimate = beta + b / (1 + KA)

# A surface first equilibrated with B alone gives no inhibitor overshoot
predosed = (0.0, KB / (1 + KB))
predosed_max = max(coverage(t, rates, predosed)[0] for t in times)
assert predosed_max < final_A

# Effects absent from the simple model, one at a time
repulsion = 0.05                   # eV at full coverage
conversion_barrier = 1.35          # eV
residence_time = 0.05              # s
reactor_gap = 0.01                 # m; wafer and facing wall both adsorb
conversion = attempt_rate * np.exp(-conversion_barrier / kT)
gas_per_area = pressure_A*const.torr/(const.k*temperature)*reactor_gap
surface_load = 2 * site_density * 1e18 / gas_per_area


def extended(w=0.0, footprint=1, react=0.0, gas_time=0.0):
    """Return peak time, peak A, and A at 60 s for an extended model."""
    def rhs(t, y):
        A, B, C, gas_A, gas_B = y
        occupied = A + footprint * (B + C)
        empty = 1 - occupied
        boost = np.exp(w * occupied / kT)
        up_A = a * gas_A * empty - alpha * boost * A
        up_B = b * gas_B * empty**footprint - beta * boost * B
        if gas_time:
            dgas_A = (1 - gas_A) / gas_time - surface_load * up_A
            dgas_B = (1 - gas_B) / gas_time - surface_load * up_B
        else:
            dgas_A = dgas_B = 0.0
        return [up_A, up_B - react*B, react*B, dgas_A, dgas_B]
    gas_start = 0.0 if gas_time else 1.0
    grid = np.concatenate([[0.0], np.geomspace(1e-3, 60.0, 3000)])
    solution = solve_ivp(rhs, (0, 60), [0, 0, 0, gas_start, gas_start],
                         method="LSODA", t_eval=grid, rtol=1e-9, atol=1e-11)
    assert solution.success
    top = int(np.argmax(solution.y[0]))
    return grid[top], solution.y[0, top], solution.y[0, -1]


baseline = extended()
assert abs(baseline[1] - peak_A) < 1e-5
assert abs(baseline[2] - coverage(60.0, rates)[0]) < 1e-6
effects = [
    ("simple model", baseline),
    ("lateral repulsion", extended(w=repulsion)),
    ("two-site precursor", extended(footprint=2)),
    ("irreversible conversion", extended(react=conversion)),
    ("gas filling and depletion", extended(gas_time=residence_time)),
]
assert all(result[1] > result[2] for _, result in effects)

print(f"Random cases tested: {tested}")
print(f"  overshoot although A arrives slower: {slow_arrival_overshoot}")
print(f"  no overshoot although A arrives faster: {fast_arrival_no_overshoot}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Pressures A, B: {pressure_A:.2f}, {pressure_B:.2f} Torr")
print(f"Masses A, B: {mass_A:.0f}, {mass_B:.0f} u")
print(f"Site density: {site_density:.1f} nm^-2")
print(f"Sticking prefactor: {sticking_prefactor:.1e}")
print(f"Sticking on empty sites A, B: {sticking_A:.2e}, {sticking_B:.2e}")
print(f"Desorption prefactor: {attempt_rate:.1e} s^-1")
print(f"Binding energies A, B: {binding_A:.2f}, {binding_B:.2f} eV")
print(f"Adsorption barrier B: {adsorption_barrier_B:.2f} eV")
print(f"Desorption barriers A, B: {binding_A:.2f}, "
      f"{desorption_barrier_B:.2f} eV")
print(f"Arrival rates a, b: {a:.4f}, {b:.4f} s^-1")
print(f"Desorption rates alpha, beta: {alpha:.4f}, {beta:.5f} s^-1")
print(f"KA, KB: {KA:.4f}, {KB:.4f}")
print(f"K per pressure A, B: {KA/pressure_A:.2f}, {KB/pressure_B:.2f} Torr^-1")
print(f"Initial uptake ratio A/B: {a/b:.3f}; final ratio: {KA/KB:.4f}")
print(f"Relaxation rates lam1, lam2: {lam1:.5f}, {lam2:.4f} s^-1")
print(f"Slow-limit estimate of lam1: {lam1_estimate:.5f} s^-1")
print(f"Slow relaxation time: {1/lam1:.3f} s")
print(f"Vacancy weights slow, fast: {weight1:.4f}, {weight2:.4f}")
print(f"Peak time: {peak_time:.4f} s")
print(f"At peak A, B, vacant: {peak_A:.4f}, {peak_B:.4f}, "
      f"{1-peak_A-peak_B:.4f}")
print(f"Final A, B, vacant: {final_A:.4f}, {final_B:.4f}, {final_v:.4f}")
print(f"Peak/final A: {peak_A/final_A:.3f}; upper limit: {ceiling_ratio:.3f}")
print(f"A-alone equilibrium coverage: {KA/(1+KA):.4f}")
print(f"B-first start: B = {predosed[1]:.4f}, "
      f"largest A up to 20 s = {predosed_max:.4f}")
print(f"Desorption-rate ratio alpha/beta: {alpha/beta:.2f}")
print("Both B rates multiplied by s (same equilibrium): peak/final A")
for scale in (0.01, 1.0, 10.0, 100.0, 300.0):
    high, low = peak_and_final((a, b*scale, alpha, beta*scale))
    assert (high > low + 1e-8) == (alpha > beta*scale)
    print(f"  s = {scale:g}: {high/low:.4f}")
print("Inhibitor pressure: peak A, final A")
for factor in (0.1, 1.0, 10.0):
    high, low = peak_and_final((a*factor, b, alpha, beta))
    assert high > low
    print(f"  {pressure_A*factor:.2f} Torr: {high:.4f}, {low:.4f}")
print("Inhibitor desorption barrier: peak A, final A")
for shift in (-0.05, 0.05):
    high, low = peak_and_final((a, b, alpha*np.exp(-shift/kT), beta))
    print(f"  {binding_A+shift:.2f} eV: {high:.4f}, {low:.4f}")
print(f"Repulsion at full coverage: {repulsion:.2f} eV")
print(f"Conversion barrier, rate: {conversion_barrier:.2f} eV, "
      f"{conversion:.5f} s^-1")
print(f"Gas residence time, gap: {residence_time:.2f} s, "
      f"{reactor_gap*100:.1f} cm")
print(f"Surface sites per gas molecule of A: {surface_load:.3f}")
print("Extended models: peak time (s), peak A, A at 60 s")
for name, result in effects:
    print(f"  {name}: {result[0]:.3f}, {result[1]:.4f}, {result[2]:.4f}")
print("verified")
```

Running it gives:

```
Random cases tested: 400
  overshoot although A arrives slower: 115
  no overshoot although A arrives faster: 100
Temperature: 450 K; kT: 0.03878 eV
Pressures A, B: 0.10, 0.10 Torr
Masses A, B: 72, 200 u
Site density: 4.0 nm^-2
Sticking prefactor: 2.0e-04
Sticking on empty sites A, B: 2.00e-04, 1.52e-05
Desorption prefactor: 1.0e+13 s^-1
Binding energies A, B: 1.10, 1.20 eV
Adsorption barrier B: 0.10 eV
Desorption barriers A, B: 1.10, 1.30 eV
Arrival rates a, b: 9.7576, 0.4442 s^-1
Desorption rates alpha, beta: 4.7923, 0.02758 s^-1
KA, KB: 2.0361, 16.1029
K per pressure A, B: 20.36, 161.03 Torr^-1
Initial uptake ratio A/B: 21.968; final ratio: 0.1264
Relaxation rates lam1, lam2: 0.17035, 14.8513 s^-1
Slow-limit estimate of lam1: 0.17388 s^-1
Slow relaxation time: 5.870 s
Vacancy weights slow, fast: 0.2638, 0.6839
Peak time: 0.3162 s
At peak A, B, vacant: 0.6281, 0.0634, 0.3085
Final A, B, vacant: 0.1064, 0.8414, 0.0522
Peak/final A: 5.904; upper limit: 6.304
A-alone equilibrium coverage: 0.6706
B-first start: B = 0.9415, largest A up to 20 s = 0.1041
Desorption-rate ratio alpha/beta: 173.74
Both B rates multiplied by s (same equilibrium): peak/final A
  s = 0.01: 6.2967
  s = 1: 5.9043
  s = 10: 4.2690
  s = 100: 1.4485
  s = 300: 1.0000
Inhibitor pressure: peak A, final A
  0.01 Torr: 0.1389, 0.0118
  0.10 Torr: 0.6281, 0.1064
  1.00 Torr: 0.9476, 0.5435
Inhibitor desorption barrier: peak A, final A
  1.05 eV: 0.3405, 0.0318
  1.15 eV: 0.8306, 0.3018
Repulsion at full coverage: 0.05 eV
Conversion barrier, rate: 1.35 eV, 0.00760 s^-1
Gas residence time, gap: 0.05 s, 1.0 cm
Surface sites per gas molecule of A: 0.373
Extended models: peak time (s), peak A, A at 60 s
  simple model: 0.316, 0.6281, 0.1064
  lateral repulsion: 0.193, 0.4809, 0.0962
  two-site precursor: 0.346, 0.6255, 0.2759
  irreversible conversion: 0.316, 0.6281, 0.0784
  gas filling and depletion: 0.404, 0.6225, 0.1064
verified
```
